# Auxiliary-Current FDTD for a Drude Semiconductor Slab: verification in Python

```python
"""Auxiliary-current FDTD for a Drude slab, tested against transfer matrices.

Result under test: the leapfrog scheme for
    dJ/dt + gamma J = eps0 wp^2 E
coupled to Maxwell's equations in one dimension gives slab reflection and
transmission amplitudes r, t that (i) equal an exactly solvable lattice
problem and (ii) converge as dz^2 to the continuum transfer-matrix result for
    eps(w) = eps_inf - wp^2 / (w^2 + i gamma w),   fields ~ exp(-i w t).
Symbols: dz, dt cell and time step (c dt = dz); h = Z0 H; j = J dt / eps0;
wp unscreened plasma frequency; gamma scattering rate; R=|r|^2, T=|t|^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

c, q, hbar = const.c, const.e, const.hbar
eps0, m0, kB = const.epsilon_0, const.m_e, const.k

# Rough inputs for heavily doped n-type silicon; mobility is on the high side
density = 1e26             # m^-3
mobility = 100e-4          # m^2/Vs
eps_inf = 11.7
mass_l, mass_t, valleys = 0.92, 0.19, 6
thickness = 500e-9         # m
temperature = 300.0        # K

mass_opt = 3 / (1 / mass_l + 2 / mass_t)
wp = np.sqrt(density * q**2 / (eps0 * mass_opt * m0))
gamma = q / (mobility * mass_opt * m0)
energies = np.linspace(0.10, 0.50, 41)     # eV
omega = energies * q / hbar


def drude(w, wp2=wp**2, rate=gamma, background=eps_inf):
    return background - wp2 / (w**2 + 1j * rate * w)


def transfer_matrix(w, layers):
    """r at the front face, t = field at the back face, vacuum outside."""
    e_field = np.ones_like(w, dtype=complex)
    h_field = np.ones_like(w, dtype=complex)
    for eps, width in reversed(layers):
        n = np.sqrt(eps + 0j)
        delta = n * w * width / c
        e_field, h_field = (
            np.cos(delta) * e_field - 1j * np.sin(delta) * h_field / n,
            -1j * n * np.sin(delta) * e_field + np.cos(delta) * h_field)
    return ((e_field - h_field) / (e_field + h_field),
            2 / (e_field + h_field))


def run_fdtd(cells):
    """Pulse run on a grid with `cells` slab nodes, two vacuum nodes each side."""
    dz = thickness / cells
    dt = dz / c
    steps = int(900e-15 / dt)
    last = cells + 3
    time = np.arange(steps) * dt
    sigma_t = hbar / (0.08 * q)
    delay = 6.5 * sigma_t
    pulse = (np.exp(-0.5 * ((time - delay) / sigma_t)**2)
             * np.cos(0.30 * q / hbar * (time - delay)))
    pulse[0] = 0.0
    assert pulse[-1] == 0.0        # so pulse[-1] also serves as time step -1
    a = (1 - gamma * dt / 2) / (1 + gamma * dt / 2)
    b = (wp * dt)**2 / (1 + gamma * dt / 2)
    E = np.zeros(last + 1)
    h = np.zeros(last)
    j = np.zeros(cells)
    inv_eps = np.ones(last - 1)
    inv_eps[1:1 + cells] = 1 / eps_inf
    E_up, E_down, E_inner, E_slab = E[1:], E[:-1], E[1:-1], E[2:2 + cells]
    h_up, h_down = h[1:], h[:-1]
    reflected, transmitted = np.zeros(steps), np.zeros(steps)
    j_squared = 0.0
    for n in range(steps - 1):
        old_left, old_right = E[1], E[-2]
        h -= E_up - E_down
        j *= a
        j += b * E_slab
        j_squared += j.dot(j)
        E_inner -= (h_up - h_down) * inv_eps
        E_slab -= j / eps_inf
        E[0] = pulse[n + 1] + old_left - pulse[n - 1]
        E[-1] = old_right
        reflected[n + 1] = E[0] - pulse[n + 1]
        transmitted[n + 1] = E[-1]
    r = np.zeros(len(omega), complex)
    t = np.zeros(len(omega), complex)
    index = np.arange(steps)
    for i, w in enumerate(omega):
        phase = np.exp(1j * w * dt * index)
        incident = phase.dot(pulse)
        r[i] = phase.dot(reflected) / incident
        t[i] = phase.dot(transmitted) / incident * np.exp(-1j * w * dt * last)
    e_in = pulse.dot(pulse)
    lost = (e_in - reflected.dot(reflected) - transmitted.dot(transmitted)) / e_in
    joule = gamma * j_squared / (wp**2 * dt) / e_in
    tail = steps // 20
    late = max(abs(reflected[-tail:]).max(), abs(transmitted[-tail:]).max())
    return dz, dt, steps, r, t, lost, joule, late


def lattice_solution(cells, dt):
    """Exact grid r, t (phases referred to node 0) by backward recursion."""
    last = cells + 3
    phi = omega * dt
    W = 2 / dt * np.sin(phi / 2)
    C = np.cos(phi / 2)
    eps_grid = eps_inf - wp**2 / (W * (W + 1j * gamma * C))
    upper, here = np.exp(1j * last * phi), np.exp(1j * (last - 1) * phi)
    for k in range(last - 1, 0, -1):
        eps_k = eps_grid if 2 <= k < 2 + cells else 1.0
        upper, here = here, (2 - (W * dt)**2 * eps_k) * here - upper
    forward = (upper - here * np.exp(-1j * phi)) / (2j * np.sin(phi))
    return (here - forward) / forward, 1 / forward


def spectral_radius(dt, eps, plasma, rate):
    """Largest |eigenvalue| of one update on a periodic grid, c = dz = 1."""
    size = len(eps)
    state = np.eye(3 * size)
    E, h, j = state[:size], state[size:2 * size], state[2 * size:]
    eps, plasma = eps[:, None], plasma[:, None]
    h = h - dt * (np.roll(E, -1, axis=0) - E)
    j = ((1 - rate * dt / 2) * j + (plasma * dt)**2 * E) / (1 + rate * dt / 2)
    E = E - (dt * (h - np.roll(h, 1, axis=0)) + j) / eps
    return abs(np.linalg.eigvals(np.vstack([E, h, j]))).max()


# Stability bound, approached from both sides, for several scattering rates
flat = np.ones(16)
bound = 2 * np.sqrt(2.0) / np.sqrt(1.5**2 + 4)
radii_below, radii_above = [], []
for rate in (0.1, 0.5, 2.0):
    radii_below.append(spectral_radius(0.999 * bound, 2 * flat, 1.5 * flat, rate))
    radii_above.append(spectral_radius(1.001 * bound, 2 * flat, 1.5 * flat, rate))
assert max(radii_below) < 1 + 1e-9 and min(radii_above) > 1.001
half = np.where(np.arange(16) < 8, 1.5, 0.0)
layered_radius = spectral_radius(0.999 * 2 / np.sqrt(1.5**2 + 4), flat, half, 0.5)
assert layered_radius < 1 + 1e-9

# Continuum transfer matrix against direct integration of Maxwell's equations
r_face, t_face = transfer_matrix(omega, [(drude(omega), thickness)])
for i in (0, 11, 40):
    k0, eps_i = omega[i] / c, drude(omega[i])
    sol = solve_ivp(lambda x, y: [1j * k0 * thickness * y[1],
                                  1j * k0 * thickness * eps_i * y[0]],
                    (1, 0), np.array([1, 1], complex), rtol=1e-10, atol=1e-12)
    e_front, h_front = sol.y[:, -1]
    assert abs(2 / (e_front + h_front) - t_face[i]) < 1e-7
    assert abs((e_front - h_front) / (e_front + h_front) - r_face[i]) < 1e-7
R_exact, T_exact = abs(r_face)**2, abs(t_face)**2

# Time-domain runs on four grids
t_cont = t_face * np.exp(-1j * omega * thickness / c)
rows = []
for cells in (25, 50, 100, 200):
    dz, dt, steps, r, t, lost, joule, late = run_fdtd(cells)
    r_lat, t_lat = lattice_solution(cells, dt)
    lattice_gap = max(abs(r - r_lat).max(), abs(t - t_lat).max())
    assert lattice_gap < 1e-8
    assert late < 1e-10
    assert abs(lost - joule) < 1e-9
    r_cont = r_face * np.exp(2j * omega / c * 1.5 * dz)
    amp_error = max(abs(r - r_cont).max(), abs(t - t_cont).max())
    R, T = abs(r)**2, abs(t)**2
    power_error = max(abs(R - R_exact).max(), abs(T - T_exact).max())
    assert (R + T).max() < 1
    rows.append((dz, dt, steps, amp_error, power_error, lattice_gap, lost, joule, late))
amp_errors = np.array([row[3] for row in rows])
orders = np.log2(amp_errors[:-1] / amp_errors[1:])
assert np.all(abs(orders - 2) < 0.1)
assert rows[-1][4] < 1e-3

# Wrong thickness rule: (number of nodes - 1) * dz, on the finest grid
r_bad, t_bad = transfer_matrix(omega, [(drude(omega), thickness - dz)])
bad_error = max(abs(R - abs(r_bad)**2).max(), abs(T - abs(t_bad)**2).max())
assert bad_error > 10 * rows[-1][4]

# Scale of effects left out of the model
mass_dos = (mass_l * mass_t**2)**(1 / 3)
k_fermi = (3 * np.pi**2 * density / valleys)**(1 / 3)
fermi = (hbar * k_fermi)**2 / (2 * mass_dos * m0) / q
alpha = 0.5                                  # 1/eV, rough nonparabolicity
mass_factor = np.sqrt(1 + 4 * alpha * fermi)
bending = 0.5                                # V, rough surface band bending
depletion = np.sqrt(2 * eps_inf * eps0 * bending / (q * density))
w_screened = wp / np.sqrt(eps_inf)
nonlocal_length = np.sqrt(2 * fermi * q / (mass_opt * m0)) / w_screened
bare = eps_inf * np.ones_like(omega)
variants = {
    "heavier mass (nonparabolic, zero temperature)":
        [(drude(omega, wp2=wp**2 / mass_factor, rate=gamma), thickness)],
    "scattering rate halved": [(drude(omega, rate=gamma / 2), thickness)],
    "depleted skin on both faces":
        [(bare, depletion), (drude(omega), thickness - 2 * depletion),
         (bare, depletion)],
    "background eps raised by 0.2":
        [(drude(omega, background=eps_inf + 0.2), thickness)],
}
changes = {}
for name, layers in variants.items():
    r_v, t_v = transfer_matrix(omega, layers)
    changes[name] = (abs(abs(r_v)**2 - R_exact).max(),
                     abs(abs(t_v)**2 - T_exact).max())
    assert max(changes[name]) > rows[-1][4]

to_ev = hbar / q
print(f"inputs: N = {density*1e-6:.1e} cm^-3, mobility = {mobility*1e4:.0f} cm2/Vs")
print(f"inputs: eps_inf = {eps_inf}, thickness = {thickness*1e9:.0f} nm, T = {temperature:.0f} K")
print(f"inputs: masses l, t = {mass_l}, {mass_t} m0; valleys = {valleys}")
print(f"optical mass = {mass_opt:.4f} m0")
print(f"hbar wp (unscreened) = {wp*to_ev:.4f} eV")
print(f"hbar wp/sqrt(eps_inf) = {w_screened*to_ev:.4f} eV")
print(f"hbar gamma = {gamma*to_ev:.4f} eV; 1/gamma = {1e15/gamma:.2f} fs")
print(f"Re eps = 0 at {np.sqrt(w_screened**2-gamma**2)*to_ev:.4f} eV")
print("pulse: centre 0.30 eV, spectral amplitude sigma 0.08 eV, run 900 fs")
print(f"stability test, bound dt = {bound:.4f} dz/c (eps 2, wp 1.5 c/dz):")
print(f"  largest |z| at 0.999 bound = {max(radii_below):.6f}")
print(f"  smallest unstable |z| at 1.001 bound = {min(radii_above):.6f}")
print(f"  layered grid, 0.999 of local bound: |z| = {layered_radius:.6f}")
slab_limit = 2 * np.sqrt(eps_inf) / np.sqrt(wp**2 + 4 * c**2 / rows[0][0]**2)
print(f"slab dt limit at 20 nm = {slab_limit*1e15:.4f} fs")
print("dz(nm) dt(fs) steps  max|d amplitude|  max|d R or T|  gap to lattice")
for row in rows:
    print(f"{row[0]*1e9:5.1f} {row[1]*1e15:.5f} {row[2]:6d}  {row[3]:.3e}"
          f"  {row[4]:.3e}  {row[5]:.1e}")
print("observed orders:", " ".join(f"{x:.3f}" for x in orders))
print(f"R or T error if d = (N-1) dz, finest grid = {bad_error:.3e}")
print(f"pulse energy lost, finest grid = {rows[-1][6]:.8f}")
print(f"Joule sum, finest grid         = {rows[-1][7]:.8f}")
print(f"largest late field / pulse peak = {max(row[8] for row in rows):.1e}")
print("E(eV)  Re eps   Im eps   R fdtd   R exact  T fdtd   T exact  A exact")
for i in (0, 5, 10, 15, 20, 30, 40):
    eps_i = drude(omega[i])
    print(f"{energies[i]:.2f}  {eps_i.real:8.3f} {eps_i.imag:7.3f}  {R[i]:.5f}  "
          f"{R_exact[i]:.5f}  {T[i]:.5f}  {T_exact[i]:.5f}  "
          f"{1-R_exact[i]-T_exact[i]:.5f}")
i_min = int(np.argmin(R_exact))
print(f"lowest R on the energy list = {R_exact[i_min]:.5f} at {energies[i_min]:.2f} eV")
print(f"Fermi energy (T=0, parabolic) = {fermi:.4f} eV; kT = {kB*temperature/q:.4f} eV")
print(f"zero-temperature nonparabolic mass factor (alpha {alpha}/eV) = {mass_factor:.4f}")
print(f"depletion width at {bending} V = {depletion*1e9:.2f} nm")
print(f"nonlocal length v_F/w at screened plasma edge = {nonlocal_length*1e9:.2f} nm")
print("largest changes over the spectrum (R, T):")
for name, (change_R, change_T) in changes.items():
    print(f"  {name}: {change_R:.4f}, {change_T:.4f}")
print("verified")
```

Running it gives:

```
inputs: N = 1.0e+20 cm^-3, mobility = 100 cm2/Vs
inputs: eps_inf = 11.7, thickness = 500 nm, T = 300 K
inputs: masses l, t = 0.92, 0.19 m0; valleys = 6
optical mass = 0.2583 m0
hbar wp (unscreened) = 0.7306 eV
hbar wp/sqrt(eps_inf) = 0.2136 eV
hbar gamma = 0.0448 eV; 1/gamma = 14.69 fs
Re eps = 0 at 0.2088 eV
pulse: centre 0.30 eV, spectral amplitude sigma 0.08 eV, run 900 fs
stability test, bound dt = 1.1314 dz/c (eps 2, wp 1.5 c/dz):
  largest |z| at 0.999 bound = 1.000000
  smallest unstable |z| at 1.001 bound = 1.009781
  layered grid, 0.999 of local bound: |z| = 1.000000
slab dt limit at 20 nm = 0.2280 fs
dz(nm) dt(fs) steps  max|d amplitude|  max|d R or T|  gap to lattice
 20.0 0.06671  13490  3.703e-03  3.268e-03  3.6e-14
 10.0 0.03336  26981  9.248e-04  8.160e-04  1.1e-13
  5.0 0.01668  53962  2.312e-04  2.039e-04  5.2e-13
  2.5 0.00834 107925  5.778e-05  5.098e-05  2.1e-12
observed orders: 2.001 2.000 2.000
R or T error if d = (N-1) dz, finest grid = 1.298e-02
pulse energy lost, finest grid = 0.22258436
Joule sum, finest grid         = 0.22258436
largest late field / pulse peak = 8.9e-14
E(eV)  Re eps   Im eps   R fdtd   R exact  T fdtd   T exact  A exact
0.10   -32.749  19.920  0.79650  0.79650  0.01653  0.01653  0.18696
0.15   -10.079   6.507  0.63441  0.63441  0.06642  0.06642  0.29917
0.20    -1.006   2.847  0.23205  0.23205  0.27202  0.27202  0.49593
0.25     3.426   1.483  0.22187  0.22187  0.44038  0.44038  0.33775
0.30     5.899   0.867  0.41518  0.41518  0.42478  0.42478  0.16004
0.40     8.405   0.369  0.05689  0.05690  0.78128  0.78128  0.16182
0.50     9.582   0.190  0.45364  0.45358  0.47526  0.47531  0.07110
lowest R on the energy list = 0.00471 at 0.42 eV
Fermi energy (T=0, parabolic) = 0.0740 eV; kT = 0.0259 eV
zero-temperature nonparabolic mass factor (alpha 0.5/eV) = 1.0715
depletion width at 0.5 V = 2.54 nm
nonlocal length v_F/w at screened plasma edge = 0.98 nm
largest changes over the spectrum (R, T):
  heavier mass (nonparabolic, zero temperature): 0.0709, 0.0474
  scattering rate halved: 0.1138, 0.1884
  depleted skin on both faces: 0.0113, 0.0097
  background eps raised by 0.2: 0.0329, 0.0282
verified
```
